# Mass gains per aluminium in trimethylaluminium–water deposition, and their inversion

## The decision: which water-step mass to put in the fit

A quartz microbalance records one mass step for each half-cycle of alumina growth from trimethylaluminium (TMA) and water. To turn the two steps into a reaction stoichiometry, the analysis code needs an expression for the water step. Two candidates look reasonable. The first counts the exchange of methyl groups for hydroxyls and nothing else. The second also requires the surface to return to the same hydroxyl coverage after each cycle.

The choice decides whether the fit makes sense. If $x$ is the mean number of hydroxyls consumed per TMA, the ratio of the TMA step to the water step rises with $x$ in the first expression and falls with $x$ in the second wherever the ratio is defined. For steady growth of $\mathrm{Al_2O_3}$ the second is correct, and the gains per deposited aluminium are

$$A = M-mx \approx 72-16x\ \text{Da},\qquad B = mx-(M-F)\approx 16x-21\ \text{Da}.$$

Here $A$ belongs to the TMA half-cycle and $B$ to the water half-cycle. $M$, $m$ and $W$ are the molecular masses of TMA, methane and water, and $F$ is the mass of the film unit $\mathrm{AlO_{1.5}}$.

The reaction of TMA with hydroxyls fixes $A$ by itself. It does not fix $B$, which needs further conditions, stated below where they enter.

## Conventions

A half-cycle comprises a precursor pulse and the purge that follows it. A positive gain means that the surface became heavier. Both gains are divided by the number of aluminium atoms deposited in that cycle. With average atomic masses,

$$M=72.087,\quad m=16.043,\quad W=18.015,\quad F=50.980\ \text{Da},$$

so that $M-F=21.107$ Da. An asterisk marks a surface group. Methane is assumed to leave the surface, and unreacted TMA and water are assumed to be purged.

## TMA half-cycle

A molecule that reacts with $n$ hydroxyls transfers $n$ methyl groups to hydrogen:

$$n\,\mathrm{OH^*}+\mathrm{Al(CH_3)_3}\rightarrow \mathrm{O}_n\mathrm{Al(CH_3)}_{3-n}^*+n\,\mathrm{CH_4}.$$

The surface gains one TMA and loses $n$ methane molecules, so its mass changes by $M-nm$. Different molecules may have different $n$. For $N$ deposited molecules, labelled by $i$,

$$A=\frac1N\sum_{i=1}^{N}(M-n_i m)=M-m\,\frac1N\sum_{i=1}^{N}n_i=M-mx .$$

Because the mass is linear in $n_i$, the mean $x$ suffices and need not be an integer. It lies between 0 and 3, since a TMA has three methyls.

A molecule may instead dissociate on an Al–O–Al bridge, placing its methyls on the surface without releasing methane. It has $n=0$ and contributes the full mass $M$. Thus $x$ describes methane release averaged over all the chemisorbed TMA, not the geometry of one adsorption site.

After this half-cycle there are $3-x$ new methyl groups per Al, and $x$ hydroxyls per Al have been consumed.

## Water half-cycle

### Ligand exchange

Assume that water removes all the methyls. Each one reacts as

$$\mathrm{CH_3^*}+\mathrm{H_2O}\rightarrow\mathrm{OH^*}+\mathrm{CH_4},$$

which changes the mass by $W-m=1.972$ Da. The $3-x$ methyls therefore contribute

$$B_{\rm ex}=(3-x)(W-m)$$

and create $3-x$ hydroxyls. This is the first candidate expression. It is small because a methyl and a hydroxyl have similar masses.

### Hydroxyl balance

Water can also open an oxygen bridge, turning one bridging oxygen and one water molecule into two hydroxyls. The reverse process is condensation: two hydroxyls leave one bridging oxygen and release one water molecule. Let $b$ be the net number of waters per Al taken up in this way during the water half-cycle, with $b<0$ for net condensation. The change in the number of hydroxyls over a full cycle, per deposited Al, is

$$\Delta=-x+(3-x)+2b=3-2x+2b .$$

The three contributions are consumption by TMA, creation by ligand exchange, and creation by bridge opening. Solving for $b$,

$$b=x-\tfrac32+\tfrac{\Delta}{2}.$$

In steady growth the coverage repeats, so $\Delta=0$ and $b=x-3/2$. The total net water uptake is then

$$(3-x)+\left(x-\tfrac32\right)=\tfrac32$$

per Al, whatever the value of $x$. This is the oxygen needed for $\mathrm{AlO_{1.5}}$.

### The mass

Adding the bridge-opening water to the ligand exchange gives

$$\begin{aligned}
B&=(3-x)(W-m)+Wb\\
&=3W-3m-xW+xm+xW-\tfrac32W+\tfrac12W\Delta\\
&=mx+\tfrac32W-3m+\tfrac12W\Delta .
\end{aligned}$$

The terms in $xW$ cancel: when $x$ rises by one, ligand exchange takes up one water fewer per Al and bridge opening one more. That one water makes two hydroxyls, which replace the one no longer made by exchange and the additional one consumed by TMA. To simplify the constant, use the atom balance of the whole steady cycle,

$$\mathrm{Al(CH_3)_3}+\tfrac32\mathrm{H_2O}\rightarrow\mathrm{AlO_{1.5}}+3\,\mathrm{CH_4}.$$

Its masses obey $M+\tfrac32W=F+3m$, hence $\tfrac32W-3m=F-M$. Therefore

$$B=mx-(M-F)+\tfrac12W\Delta ,$$

and $\Delta=0$ gives the steady result. The sum $A+B=F$ then no longer contains $x$: the stoichiometry divides a fixed mass between the two steps.

### Reading the sign of the water step

The steady water gain vanishes at

$$x_0=\frac{M-F}{m}=1.3156 .$$

Below this value the surface becomes lighter during the water half-cycle, although it still takes up 3/2 waters net per Al. The departing methane outweighs that water. At $x=1$, for example, $A=56.04$ Da and $B=-5.06$ Da. A negative water step is therefore compatible with ideal growth and should not be clipped to zero.

At $x=3/2$ ligand exchange restores the hydroxyls unaided, $b=0$, and both candidate expressions give $B=2.96$ Da. At $x=2$ the closed expression gives 10.98 Da, while ligand exchange alone would give 1.97 Da.

## When the surface cannot exchange water with bridges

Suppose that bridge opening and condensation are both too slow to matter. Then $b=0$, and the hydroxyl balance becomes $\Delta=3-2x$. A steady state has $\Delta=0$ and hence $x=3/2$. Other values of $x$ can occur in a transient, for which the water gain is $B_{\rm ex}$.

A simulated surface that started with 8 hydroxyls per nm² shows this behaviour. Its first cycle had $x=1.846$ and $B=2.28$ Da, in agreement with $(3-1.846)\times1.972$ Da. In later cycles $x$ settled at 1.500. If water removes all the methyls and the number of hydroxyls repeats from cycle to cycle, an $x$ different from 3/2 therefore implies net bridge opening or condensation. A constant $x$ alone does not: if unreacted hydroxyls are buried at a constant rate, $x$ can stay below 3/2 without any bridge reaction, with the same $\Delta=3-2x>0$ in every cycle.

## Inversion of the measured steps

Let the microbalance signals be $S_A=kNA$ and $S_B=kNB$, where $k$ is a sensitivity factor common to both half-cycles. This requires a response linear in mass and no uncorrected temperature or pressure step. Define

$$f=\frac{S_A}{S_A+S_B}=\frac{A}{A+B}=\frac AF .$$

The factors $k$ and $N$ cancel, and the last equality uses steady growth. Substituting $A=Ff$ into $A=M-mx$ gives

$$x=\frac{M-Ff}{m}.$$

Since $0\le x\le3$, $f$ must lie between $(M-3m)/F=0.47$ and $M/F=1.41$. Values above 1 are legitimate and mean $B<0$. A value outside the range shows that at least one assumption has failed; a value inside it does not prove that they all hold.

### Fraction or ratio

The ratio $R=A/B=S_A/S_B$ carries the same information, through $f=R/(1+R)$, but it diverges at $x_0$ and changes sign there. Its slope follows from $dA/dx=-m$ and $dB/dx=m$:

$$\frac{dR}{dx}=\frac{(-m)B-Am}{B^2}=-\frac{m(A+B)}{B^2}=-\frac{mF}{B^2}.$$

The large slope near $B=0$ does not make $x$ easier to measure, because errors in $S_B$ are magnified in $R$ as well. The fraction $f$ is linear in $x$ and regular at $x_0$, so it is the better variable to store and average.

For the exchange-only expression the ratio would be $(M-mx)/[(3-x)(W-m)]$. Its derivative has the numerator

$$-m(3-x)+(M-mx)=M-3m=23.96\ \text{Da}>0,$$

with the positive denominator $(3-x)^2(W-m)$. This ratio rises from 12.2 at $x=0$, opposite to the true trend in steady growth. A measured ratio of 9 would have no physical solution in that fit.

### Error propagation

To first order, small errors $\delta S_A$ and $\delta S_B$ change the fraction by

$$\delta f=\frac{S_B\,\delta S_A-S_A\,\delta S_B}{(S_A+S_B)^2},$$

and the inferred stoichiometry by $\delta x=-(F/m)\,\delta f$, with $F/m=3.18$. The error of each step is weighted by the size of the other. When the water step is small, its own error dominates $\delta x$ for comparable absolute errors in the two steps.

If a baseline error moves an areal mass $\epsilon$ from the TMA step to the water step, the sum is unchanged and the inferred $A$ falls by $\epsilon/(Nu)$. Here $N$ is the aluminium density deposited per cycle and $u$ is the mass of one dalton. Then

$$\delta x=\frac{\epsilon}{Num}.$$

## Worked example

The mass formulas do not predict $x$. A simple saturation model supplies it here. Let $\sigma_{\rm OH}$ be the hydroxyl density before the TMA pulse and $\sigma_{\rm Me}$ the methyl density at which adsorption stops. Assume that all hydroxyls react, that further TMA dissociates on bridges until the methyl limit is reached, and that no methyls are left from the previous cycle. On a real surface, especially at low temperature, some methyls can survive the water pulse. If their coverage repeats from cycle to cycle, the mass formulas still hold, but $\sigma_{\rm Me}$ below must be replaced by the methyl density removed per cycle, which lowers $N$ and raises $x$. Counting hydroxyls and methyls gives

$$Nx=\sigma_{\rm OH},\qquad N(3-x)=\sigma_{\rm Me}.$$

Adding the equations yields $3N=\sigma_{\rm OH}+\sigma_{\rm Me}$; dividing the first by $N$ then yields

$$N=\frac{\sigma_{\rm OH}+\sigma_{\rm Me}}3,\qquad x=\frac{3\sigma_{\rm OH}}{\sigma_{\rm OH}+\sigma_{\rm Me}}.$$

Take the round model values $\sigma_{\rm OH}=6$ and $\sigma_{\rm Me}=5$ per nm². Then $N=11/3=3.667$ per nm² and $x=18/11=1.636$. The gains are

$$A=72.087-16.043\times1.6364=45.83\ \text{Da},$$

$$B=16.043\times1.6364-21.107=5.15\ \text{Da}.$$

The integer formulas give 45.82 and 5.18 Da, which is adequate for most readings of a trace.

Of the water gain, ligand exchange supplies 2.69 Da and bridge opening 2.46 Da. Nearly half of the step thus comes from only $b=0.136$ waters per Al, because these molecules add their full mass while each exchange adds about 2 Da.

At this aluminium density, 1 Da per Al corresponds to $Nu=0.6089$ ng/cm². The areal gains are 27.91 and 3.13 ng/cm², with a sum of 31.04 ng/cm². Inverting them,

$$f=\frac{27.91}{31.04}=0.899,\qquad x=\frac{72.087-50.980\times0.8991}{16.043}=1.636 .$$

The ratio is 8.91 and its slope is $-30.9$ per unit $x$. If 0.5 ng/cm² is moved from the TMA step to the water step, the ratio drops to 7.54 and the inferred $x$ rises to 1.688. The shift agrees with $0.5/(0.6089\times16.043)=0.051$. It is about 3% of $x$, although the misplaced mass is 16% of the water step.

## Departures that the two mass steps can hide

### Changing hydroxyl coverage

During nucleation or after a temperature change, $\Delta$ need not vanish. The cycle mass is then $F+W\Delta/2$. In a simulated cycle whose hydroxyl density rose from 3 to 6 per nm², $x$ was 1.125 and the water gain was 7.08 Da. The steady formula gives about $-3.06$ Da. The excess of 10.14 Da is the water stored in the added hydroxyls, and it even reverses the sign of the step. The inversion should therefore use cycles whose two mass steps have stopped drifting, since drift can signal a changing coverage. Repeating steps do not prove that $\Delta=0$, however, because hydroxyls buried in the film at a constant rate also produce them. That case is treated next.

### Hydrogen and carbon left in the film

Let each Al retain $h$ hydroxyls and $c$ methyls in the growing film. Balancing the valence of aluminium gives the composition $\mathrm{AlO}_{(3-h-c)/2}\mathrm{(OH)}_h\mathrm{(CH_3)}_c$. Each retained group replaces half an oxygen atom. For a hydroxyl the added mass is

$$m_{\rm O}+m_{\rm H}-\tfrac12m_{\rm O}=\tfrac12(m_{\rm O}+2m_{\rm H})=\tfrac12W .$$

For a methyl it is

$$m_{\rm C}+3m_{\rm H}-\tfrac12m_{\rm O}=(m_{\rm C}+4m_{\rm H})-\tfrac12(m_{\rm O}+2m_{\rm H})=m-\tfrac12W .$$

The cycle mass becomes

$$F'=F+\tfrac12Wh+\left(m-\tfrac12W\right)c .$$

The TMA gain is still $M-mx$, so the addition appears in the water step: $B=F'-A$. If the ideal $F$ is nevertheless used in the inversion, the measured fraction is $A/F'$ and the apparent value is

$$x_{\rm app}=\frac{M-FA/F'}{m}=x+\frac{A(F'-F)}{mF'} ,$$

where the second form follows from $M=A+mx$. Either impurity raises the cycle mass and hence biases $x$ upwards. In the worked example, $h=0.1$ raises $F'$ to 51.88 Da and $B$ to 6.05 Da, and gives $x_{\rm app}=1.686$ instead of 1.636. This nearly equals the effect of the 0.5 ng/cm² baseline error, so one value of $f$ cannot tell the two apart.

### Water leaving in the other half-cycle

Hydroxyls may still condense after the water purge has been declared finished. If $w$ waters per Al leave during the TMA half-cycle and the coverage is restored in the next water half-cycle, then

$$A=M-mx-Ww,\qquad B=mx-(M-F)+Ww .$$

The sum is still $F$, so the cycle mass gives no warning. Inserting this $A$ into the inversion gives

$$x_{\rm app}=\frac{M-A}{m}=x+\frac{Ww}{m}.$$

In a simulated case with $w=0.0866$, the true value was 1.558 and the apparent value 1.655. A longer water purge moves such a loss back into the half-cycle to which the formula assigns it.

### Methane as a second diagnostic

The TMA half-cycle releases $x$ methanes per Al and the water half-cycle $3-x$. The share released in the TMA half-cycle is therefore

$$\frac{x}{x+(3-x)}=\frac x3,$$

or 0.545 in the worked example. A mass spectrometer can measure it if its methane sensitivity is the same in both half-cycles and fragments of other molecules have been subtracted. This relation between the share and the actual $x$ holds wherever water is lost and whether or not the hydroxyl coverage is steady. With $c$ methyls retained per Al, the total methane falls to $3-c$ and the share becomes $x/(3-c)$. Disagreement between the methane and mass values of $x$ is thus evidence of a failed assumption, though it does not identify which one. Agreement does not prove the assumptions, because retained methyl that is ignored raises both values. In the worked example with $c=0.1$, the methane value is 1.693 and the mass value 1.675; with $h=0.036$ as well, the two coincide at 1.693 while the true value is 1.636.

## What the numerical checks cover

The surface simulation followed individual reactions on 1000 nm² and obtained the masses from an inventory of Al, O, C and H atoms. It was given a hydroxyl coverage to restore, but neither the film composition nor the water uptake per Al. For starting coverages of 3, 6 and 8 hydroxyls per nm² it returned O/Al = 1.500 and a net uptake of 1.500 waters per Al. The water gains were $-3.05$, 5.15 and 8.51 Da, in agreement with the closed formula within the test tolerance of 0.01 Da.

Another run started each TMA pulse with 6 hydroxyls per nm² but left some of them unreacted. It gave $x=1.199$, not the 1.636 of the saturation model, while the gains of 52.85 and $-1.87$ Da still followed the mass formulas. The formulas therefore need the actual number of hydroxyls consumed, not the number present. These checks test the accounting within the stated reactions; they do not establish which reactions occur on a real surface. The values are collected in the numerical output.

## Implementation sequence

1. Correct the trace for thermal and pressure transients, and read both steps at the ends of the purges.
2. Select cycles whose steps repeat, and keep the sign of the water step.
3. Compute $f=S_A/(S_A+S_B)$. For a pure film, check that it lies between 0.47 and 1.41, and evaluate $x=(M-Ff)/m$.
4. If film analysis gives $h$ and $c$, replace $F$ by $F'$ in the inversion. The allowed range of $f$ then runs from $[M-(3-c)m]/F'$ to $M/F'$.
5. Propagate the errors of both steps, including the baseline error that moves mass between them.
6. If the absolute areal calibration is known, obtain the aluminium density from $N=(\text{total areal gain})/(F'u)$, with $F'=F$ for a pure film.
7. Compare $x$ with the methane share before assigning it a chemical meaning.

## Values computed for the example and the checks

```
Mass of Al(CH3)3, M = 72.087 Da
Mass of CH4, m = 16.043 Da
Mass of H2O, W = 18.015 Da
Mass of AlO1.5, F = 50.980 Da
Constant M - F = 21.107 Da
x at zero water gain = 1.3156
x = 1.0: A = 56.04 Da, B = -5.06 Da, A/B = -11.07
x = 1.5: A = 48.02 Da, B = 2.96 Da, A/B = 16.23
x = 2.0: A = 40.00 Da, B = 10.98 Da, A/B = 3.64
Simulation, steady growth, methyl limit 5 per nm^2:
  OH = 3 per nm^2: x = 1.125, A = 54.03 Da, B = -3.05 Da, water/Al = 1.500, O/Al = 1.500
  OH = 6 per nm^2: x = 1.637, A = 45.83 Da, B = 5.15 Da, water/Al = 1.500, O/Al = 1.500
  OH = 8 per nm^2: x = 1.846, A = 42.47 Da, B = 8.51 Da, water/Al = 1.500, O/Al = 1.500
Unreacted OH case: x = 1.199, A = 52.85 Da, B = -1.87 Da
OH rising 3 to 6 per nm^2: x = 1.125, B = 7.08 Da, excess over steady formula = 10.14 Da
No OH relaxation: first x = 1.846, first B = 2.28 Da, late x = 1.500
Early water loss 0.3 per nm^2 = 0.0866 per Al: true x = 1.558, apparent x = 1.655
Example input: OH = 6, CH3 limit = 5 per nm^2
Example x = 1.6364
Example Al density = 3.6667 per nm^2 per cycle
Example A = 45.83 Da, B = 5.15 Da, A + B = 50.98 Da
Rounded formulas: A = 45.82 Da, B = 5.18 Da
Conversion: 1 Da per Al = 0.6089 ng/cm^2
Example A = 27.91 ng/cm^2, B = 3.13 ng/cm^2, sum = 31.04 ng/cm^2
Example ratio A/B = 8.91, d(A/B)/dx = -30.9
Example fraction A/(A+B) = 0.8991
x recovered from the two gains = 1.6364
Methane share of TMA half-cycle = 0.5455
Net bridge-opening water per Al = 0.1364
Ligand-exchange part of B = 2.69 Da, bridge-opening part = 2.46 Da
0.5 ng/cm^2 moved from A to B: apparent x = 1.6876, ratio = 7.54
Retained H = 0.1 per Al: cycle mass = 51.88 Da, B = 6.05 Da, apparent x = 1.6860
```
